Silicon Carbide Oxidation: Origin of the Factor 1.5 in the Parabolic Constant

A process calculation for a thermal oxide on silicon carbide needs a parabolic rate constant. If only a silicon value is at hand, one must decide whether to copy it, divide it by 1.5, or reduce it further because carbon monoxide has to leave through the oxide. In the example below, the first two choices give 9.2 h and 12.3 h for a 500 nm film.

Division by 1.5 is right when both oxides have the same oxygen diffusivity, oxygen solubility and density, all carbon leaves as CO, and CO does not hinder the interface reaction. The factor comes from the oxygen that carries the carbon away. Fast CO escape does not produce it; it removes an additional reduction.

**Reaction and notation**

The two reactions, each written for one SiO2 unit, are

Si + O2 → SiO2

SiC + (3/2) O2 → SiO2 + CO.

Let ν be the number of O2 molecules used per SiO2 unit. For SiC, two oxygen atoms enter the oxide and one leaves in CO, so ν = 3/2. For silicon, ν = 1. If all carbon stayed behind as solid carbon, SiC would also have ν = 1, and the factor 1.5 would disappear.

The oxide is flat, uniform and of thickness X. Depth z runs from the gas side, z = 0, to the interface, z = X. C and Q are the concentrations of dissolved O2 and CO, with diffusivities D and D'. C* and Q* are their values in equilibrium with the gas. Subscripts 0 and i denote the oxide just below its outer surface and at the interface. N is the number of SiO2 units per volume, and F is the number of SiC units converted per area and time. Hence

dX/dt = F/N.

**First derivation: steady fluxes in series**

Suppose the dissolved gases adjust quickly compared with the growth of the film. Each flux is then independent of depth. The inward O2 flux is νF and the outward CO flux is F. With surface transfer coefficients h and h', defined for concentrations in the oxide,

νF = h(C* − C_0) = D(C_0 − C_i)/X

F = D'(Q_i − Q_0)/X = h'(Q_0 − Q*).

For the interface take the linear law

F = kC_i − k'Q_i.

Here k counts converted SiC units, not O2 molecules. The k' term is a simple model of hindrance by CO.

Solving the transport equations from the gas inward gives

C_i = C* − νF/h − νFX/D

Q_i = Q* + F/h' + FX/D'.

Oxygen falls towards the interface and CO rises towards it, which fixes the signs. Inserting both into the interface law,

F = kC* − k'Q* − F[νk/h + k'/h' + X(νk/D + k'/D')].

Moving the terms in F to the left and dividing,

F = (kC* − k'Q*) / [1 + νk/h + k'/h' + X(νk/D + k'/D')].

Growth requires kC* > k'Q*. To integrate, write

G = 1 + νk/h + k'/h'

S = νk/D + k'/D'

M = kC* − k'Q*.

Then dX/dt = M/[N(G + SX)]. Multiplying by (G + SX) and by 2/S gives

(2X + A) dX/dt = B

A = 2G/S, B = 2M/(NS).

Integration from thickness X_0 at t = 0 gives X² + AX − X_0² − AX_0 = Bt, or

X² + AX = B(t + τ), τ = (X_0² + AX_0)/B.

This is the linear-parabolic law with constants modified for SiC.

To separate the causes of a smaller B, take k out of M and νk/D out of S:

M = kC*[1 − k'Q*/(kC*)]

S = (νk/D)(1 + r), r = k'D/(νkD').

Therefore

B = [2DC*/(νN)] [1 − k'Q*/(kC*)] / (1 + r).

For silicon, ν = 1 and there is no gaseous product, so B_Si = 2DC*/N. The SiC constant thus contains three separate factors: stoichiometry, CO present in the gas, and CO retarded on its way out. When k'Q* ≪ kC* and r ≪ 1,

B = 2DC*/(νN) = B_Si/1.5.

If k' is not zero, slow CO escape makes the reduction larger. With Q* = 0, B_Si/B is 1.515 for r = 0.01, 1.65 for r = 0.1 and 3 for r = 1.

The thin-film limit behaves differently. For AX ≫ X² the growth rate is

B/A = M/(NG).

With fast surface transfer and negligible k' this becomes kC*/N, without ν. That depends on the definition of k. If a coefficient k_O counts O2 molecules instead, k_O = νk and the linear constant is k_O C*/(νN). The limiting B contains neither coefficient.

At equal k, with fast surface transfer and no CO hindrance, the growth rates at the same thickness therefore have the ratio

(dX/dt)_Si / (dX/dt)_SiC = (1 + 1.5kX/D)/(1 + kX/D).

It starts at 1, where the interface reaction limits both films, and approaches 1.5 when oxygen diffusion limits both.

**Second derivation: a moving sink for oxygen**

The parabolic constant can also be found without assuming steady diffusion. Consider a film thick enough that the outer surface is at C* and the interface consumes oxygen so readily that C_i = 0. CO is assumed not to oppose the reaction. In a frame fixed to the oxide,

∂C/∂t = D ∂²C/∂z², 0 < z < X(t).

When the interface advances by dX, the new layer uses νN dX molecules of O2. It stores no dissolved oxygen at its inner edge, since C_i = 0. Conservation gives

−D ∂C/∂z at z = X equals νN dX/dt.

The problem has no fixed length, so try

C = g(η), η = z/[2√(Dt)], X = 2λ√(Dt),

with λ constant. The derivatives are ∂C/∂t = −ηg'/(2t) and ∂²C/∂z² = g''/(4Dt), where primes on g denote d/dη. The diffusion equation becomes

g'' = −2ηg'.

Thus g' is proportional to exp(−η²), and g is a constant plus a multiple of erf η. The conditions g(0) = C* and g(λ) = 0 give

C = C*[1 − erf η/erf λ].

Since d(erf η)/dη = (2/√π) exp(−η²), the flux into the interface is

−D ∂C/∂z = C* √(D/t) exp(−λ²)/(√π erf λ).

The interface speed is dX/dt = λ√(D/t). Inserting both and cancelling √(D/t),

√π λ exp(λ²) erf λ = s, s = C*/(νN).

Dissolved oxygen is dilute, so s is small and λ is small. Using exp(λ²) ≈ 1 + λ² and erf λ ≈ (2/√π)(λ − λ³/3),

2λ²(1 + 2λ²/3) ≈ s.

At leading order 2λ² = s. Putting this into the bracket gives 2λ² ≈ s(1 − s/3). Because X² = 4λ²Dt, the parabolic constant is

B = 4λ²D ≈ [2DC*/(νN)](1 − s/3).

The leading term agrees with the first derivation. The correction measures what steady diffusion leaves out: oxygen must also fill the growing film.

This route also shows what "CO does not oppose the reaction" requires. At leading order F = DC*/(νX). With Q* = 0 and fast surface release, steady CO transport gives

Q_i = FX/D' = DC*/(νD').

The thickness has cancelled, so CO at the interface does not fade away as the film grows. Its hindrance relative to the largest forward rate is

k'Q_i/(kC*) = k'D/(νkD') = r.

The second derivation thus needs r ≪ 1, the same condition as the first.

A numerical solution of time-dependent diffusion for both gases, with a moving interface, tests the law without the steady-flux assumption. In scaled units it used D = N = 1, C* = 0.001, Q* = 0, k = 2 and h = h' = 20. The silicon run had k' = 0; the SiC runs had k' = 1. For D' = 100, r = 0.0033 and the fitted ratio B_Si/B_SiC was 1.505, as 1.5(1 + r) predicts. For D' = 0.2, r = 1.667 and the ratio was 3.997, against a predicted 4.00. Between thicknesses 0.5 and 5, growth times differed from the law by at most 0.033 % of the simulated time.

**Numbers for a dry oxidation**

Take 1473 K and 760 Torr of O2, with rough parameters in the regime of the carbon face of 4H-SiC:

D = 2.5×10⁻⁸ cm²/s

C* = 5.0×10¹⁶ cm⁻³

N = 2.205×10²² cm⁻³

k = 2.0×10⁻³ cm/s.

N corresponds to an oxide density of 2.2 g/cm³. Neglect CO hindrance and surface resistance. Since 1 cm²/s is 3.6×10¹⁷ nm²/h,

B = 2(2.5×10⁻⁸)(5.0×10¹⁶)/(1.5 × 2.205×10²²) cm²/s = 2.72×10⁴ nm²/h,

or 0.0272 μm²/h. In the same limit A = 2D/(νk) = 167 nm, and B/A = 163 nm/h.

The comparison case is a silicon-like surface with the same k, D, C* and N, but ν = 1. It isolates stoichiometry and does not represent a real silicon wafer, whose k need not be the same. It has B = 4.08×10⁴ nm²/h, A = 250 nm and the same B/A. The times to grow 500 nm from a bare surface are

t_SiC = (500² + 167×500)/(2.72×10⁴) h = 12.3 h

t_ref = (500² + 250×500)/(4.08×10⁴) h = 9.2 h.

Their ratio is about 1.33, not 1.5, because the linear part of the time, AX/B, is the same for both. After 12 h the thicknesses are 494 nm and 586 nm. The growth-rate ratio is 1.14 at 50 nm, 1.40 at 500 nm and 1.49 at 5000 nm. A measurement on a thin film could therefore miss most of the factor even if the model held.

**What each derivation assumes**

Both derivations assume one-dimensional growth, a uniform oxide and a fixed ν. The first assumes steady fluxes but allows finite reaction rate, surface resistance and CO hindrance, so it gives both A and B. The second keeps the time dependence of oxygen diffusion but assumes an oxygen-free interface and unhindered reaction, so it gives B alone. For the example, the steady-flux error in B is s/3 = 5×10⁻⁷ of B. The second derivation's assumption costs more: at 500 nm the first gives C_i/C* = 1/(1 + νkX/D) = 1/7 = 0.14, which is not yet small.

The linear interface law is not essential to the limiting B. Suppose F is proportional to C_i^m, with m > 0 and no reverse reaction. Diffusion limits F to at most DC*/(νX), so F and C_i tend to zero as X grows. The oxygen difference across the film tends to C*, and the same B follows.

The fate of the carbon matters more. If all of it left the interface as CO2, ν would be 2, B would be 2.04×10⁴ nm²/h, and 500 nm would take 15.3 h. An intermediate case is CO that forms at the interface and burns inside the oxide. Each burnt CO uses half an O2. The inward O2 flux at any depth is then 1.5F plus half the CO burnt deeper down, so it lies between 1.5F and 2F.

To make this quantitative, let CO burn at rate qQ, with fast surface transfer, Q* = 0 and C_i = 0. Then

D d²C/dz² = qQ/2, D' d²Q/dz² = qQ.

The combination P = DC − D'Q/2 has zero second derivative, so its slope is constant. At the interface D dC/dz = −1.5F and D' dQ/dz = F, which makes that slope −2F. With κ = √(q/D'), the CO solution that vanishes at z = 0 gives Q_i = F tanh(κX)/(D'κ). Equating P(X) = P(0) − 2FX with −D'Q_i/2,

DC* = FX[2 − tanh(κX)/(2κX)].

The bracket is an effective ν: 1.50 for κX = 0.1, 1.62 for κX = 1 and 1.90 for κX = 5. It changes with thickness, so growth is then not strictly parabolic. The formula assumes that burning is not short of oxygen, which fails close to the oxygen-poor interface; the bounds 1.5 and 2 do not need that assumption. Slow CO escape can thus matter through burning even when k' is negligible.

True thermodynamic reversal is a separate question. Assume a CO permeability (diffusivity times solubility) one tenth that of O2, and no CO in the gas. The CO pressure in equilibrium with the interface concentration at 500 nm is then

p_CO = 760(1 − 0.143)/(1.5×0.1) Torr ≈ 4300 Torr.

With a rough reaction free energy of −800 kJ/mol, the O2 pressure at which the reaction would stop is about 3×10⁻¹⁶ Torr. The interface oxygen corresponds to 0.143×760, or about 109 Torr. Reversal is negligible here, so an appreciable k' would have to represent kinetic hindrance. Its value is not known from this calculation, and neither is the mechanical effect of the CO pressure.

For real 4H-SiC, the crystal face is a large omission. The silicon face oxidises markedly more slowly than the carbon face. Reducing k fivefold, as a rough assumption, raises A to 833 nm and the time for 500 nm to 24.5 h, while B stays fixed in this model. A real oxide may also differ between faces, and then B need not be shared. The 500 nm film is thick compared with a gate oxide of roughly 50 nm. For such a gate oxide on the carbon face the law gives (50² + 167×50)/(2.72×10⁴) h, or 0.40 h. If the first 20 nm formed at once by a fast initial process, 0.14 h of that would be saved, about a third.

Three further effects can be estimated for the 500 nm example. With an assumed activation energy of 1.2 eV, a furnace 10 K too hot raises B by 6.6 %. Retained carbon of 10¹⁵ cm⁻² is 0.09 % of the carbon released by 500 nm of oxide and changes ν only to 1.4995. An assumed gas transfer coefficient of 1 cm/s gives a gas-film resistance of 3×10⁻⁵ times that of the interface reaction. The full set of values is in the numerical output.

Dividing a silicon B by 1.5 is therefore a sound first estimate when the two oxides transport oxygen alike, temperature and O2 pressure are the same, carbon leaves as CO without burning in the film, and both r and k'Q*/(kC*) are small. The linear constant must still be obtained for the SiC face in use.

Table of computed values

```
O2 per SiO2: Si 1.0, SiC to CO 1.5, to CO2 2.0
Simulation, B_Si/B_SiC, fast CO (r = 0.0033): 1.505
Simulation, B_Si/B_SiC, slow CO (r = 1.667): 3.997
Simulation, worst relative time error of law: 3.3e-04
Temperature: 1473 K
O2 pressure: 760 Torr
O2 diffusivity D: 2.50e-08 cm2/s
O2 solubility C*: 5.0e+16 cm^-3
Interface coefficient k: 2.0e-03 cm/s
Oxide density: 2.2 g/cm3
SiO2 units N: 2.205e+22 cm^-3
B, silicon-like reference: 40813 nm2/h
B, SiC: 27209 nm2/h = 0.0272 um2/h
Ratio of B values: 1.500
A, silicon-like reference: 250.0 nm
A, SiC: 166.7 nm
B/A, reference: 163.3 nm/h
B/A, SiC: 163.3 nm/h
Time to 500 nm, reference: 9.19 h
Time to 500 nm, SiC: 12.25 h
Thickness after 12 h, reference: 585.9 nm
Thickness after 12 h, SiC: 494.1 nm
Growth-rate ratio reference/SiC at 50 nm: 1.143
Growth-rate ratio reference/SiC at 500 nm: 1.400
Growth-rate ratio reference/SiC at 5000 nm: 1.488
B_Si/B_SiC with CO retardation r = 0.01: 1.515
B_Si/B_SiC with CO retardation r = 0.10: 1.650
B_Si/B_SiC with CO retardation r = 1.00: 3.000
Silicon face, assumed k: 4.0e-04 cm/s
Silicon face, A: 833.3 nm
Silicon face, time to 500 nm: 24.50 h
All carbon to CO2, B: 20407 nm2/h
All carbon to CO2, time to 500 nm: 15.31 h
CO burning in oxide, kappa X = 0.1: nu_eff 1.502
CO burning in oxide, kappa X = 1.0: nu_eff 1.619
CO burning in oxide, kappa X = 5.0: nu_eff 1.900
Fast initial growth, assumed thickness: 20 nm
Fast initial growth, time saved at most: 0.137 h
Assumed activation energy of B: 1.2 eV
Change of B for +10 K: 6.6 %
Assumed gas transfer coefficient: 1.0 cm/s
Gas-film/interface resistance ratio: 3.0e-05
Assumed retained carbon: 1e+15 cm^-2
Retained carbon fraction at 500 nm: 0.091 %
O2 per SiO2 with retained carbon: 1.4995
Assumed CO/O2 permeability ratio: 0.1
Interface O2 at 500 nm, C_i/C*: 0.143
Interface CO pressure at 500 nm: 4343 Torr
Assumed reaction free energy: -800 kJ/mol
log10 of equilibrium constant (1 bar): 28.4
Equilibrium O2 pressure at interface: 3.0e-16 Torr
Quasi-steady relative error of B: 5.0e-07
```
